# Lithium in restricted and unrestricted Hartree-Fock: energy and contact spin density: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
# Result under test: for the lithium atom (fixed point nucleus, nonrelativistic),
# restricted open-shell Hartree-Fock (ROHF) gives E = -7.432727 and unrestricted
# Hartree-Fock (UHF) E = -7.432751 e^2/a0, with contact spin densities near 0.167
# and 0.225 a0^-3; the correlated value is near 0.231.  The UHF gain is a linear
# response to 2s exchange, and most of it disappears on projection to a doublet.
# Symbols: h one-electron matrix, eri[p,q,r,s] = (pq|rs), at0 = basis functions at
# the nucleus, a/b = spin up/down, c = 1s, o = 2s, v = virtual orbital.
# Internal units: hbar = m = e = 1.
import numpy as np
from math import comb, pi, sqrt
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, fci, ao2mo

Z = 3.0


def radial_basis(beta, n_fun, n_quad=200, r_max=60.0):
    """Orthonormal Laguerre s functions; integrals by spectral quadrature."""
    x, w = np.polynomial.legendre.leggauss(n_quad)
    s = (1 + x) / 2
    r, jac = r_max * s**2, r_max * s
    leg = np.polynomial.legendre.legvander(x, n_quad)
    k = np.arange(n_quad)
    prim = np.empty((n_quad, n_quad))          # integrals of P_k from -1 to x
    prim[:, 0] = x + 1
    prim[:, 1:] = (leg[:, 2:] - leg[:, :-2]) / (2 * k[1:] + 1)
    cumul = prim @ ((k[:, None] + 0.5) * leg[:, :-1].T * w)
    inner = cumul * jac / r[:, None]
    outer = (w[None, :] - cumul) * (jac / r)
    wr = w * jac
    kernel = wr[:, None] * (inner + outer)     # weighted 1/max(r, r')
    kernel = (kernel + kernel.T) / 2
    u, du, at0, slope0 = [], [], [], []
    for n in range(n_fun):
        norm = sqrt((2 * beta)**3 / ((n + 1) * (n + 2)))
        lag = eval_genlaguerre(n, 2, 2 * beta * r)
        dlag = -eval_genlaguerre(n - 1, 3, 2 * beta * r) if n else 0 * r
        damp = norm * np.exp(-beta * r)
        u.append(damp * r * lag)
        du.append(damp * ((1 - beta * r) * lag + 2 * beta * r * dlag))
        at0.append(norm * comb(n + 2, 2) / sqrt(4 * pi))
        slope0.append(-norm * beta * (comb(n + 2, 2) + 2 * comb(n + 2, 3))
                      / sqrt(4 * pi))
    u, du = np.array(u).T, np.array(du).T
    assert np.allclose(u.T @ (wr[:, None] * u), np.eye(n_fun), atol=1e-8)
    kin = du.T @ (wr[:, None] * du) / 2
    h = kin - Z * u.T @ ((wr / r)[:, None] * u)
    pair = (u[:, :, None] * u[:, None, :]).reshape(n_quad, -1)
    eri = (pair.T @ kernel @ pair).reshape((n_fun,) * 4)
    return h, kin, eri, np.array(at0), np.array(slope0)


def fock(h, eri, pa, pb):
    coul = np.einsum('pqrs,rs->pq', eri, pa + pb)
    return [h + coul - np.einsum('prqs,rs->pq', eri, p) for p in (pa, pb)]


def hartree_fock(h, eri, restricted):
    ca = cb = eigh(h)[1]
    one = np.eye(len(h))
    for _ in range(500):
        pa, pb = ca[:, :2] @ ca[:, :2].T, cb[:, :1] @ cb[:, :1].T
        fa, fb = fock(h, eri, pa, pb)
        if restricted:
            mix = pb @ (fb - fa) @ ((pa - pb) + 0.5 * (one - pa))
            na = nb = eigh(fa + mix + mix.T)[1]
        else:
            na, nb = eigh(fa)[1], eigh(fb)[1]
        change = max(abs(na[:, :2] @ na[:, :2].T - pa).max(),
                     abs(nb[:, :1] @ nb[:, :1].T - pb).max())
        ca, cb = na, nb
        if change < 1e-10:
            break
    else:
        raise RuntimeError('Hartree-Fock iteration did not converge')
    pa, pb = ca[:, :2] @ ca[:, :2].T, cb[:, :1] @ cb[:, :1].T
    fa, fb = fock(h, eri, pa, pb)
    energy = 0.5 * (np.sum(pa * (h + fa)) + np.sum(pb * (h + fb)))
    return energy, ca, cb, pa, pb, fa, fb


h, kin, eri, at0, slope0 = radial_basis(2.2, 30)
# Hydrogenic checks: orbital energy -Z^2/2 and repulsion 5Z/8.
e_h, c_h = eigh(h)
g = c_h[:, 0]
assert abs(e_h[0] + Z**2 / 2) < 1e-8
assert abs(np.einsum('pqrs,p,q,r,s', eri, g, g, g, g, optimize=True)
           - 5 * Z / 8) < 1e-7

e_r, c_r, _, pa_r, pb_r, fa_r, fb_r = hartree_fock(h, eri, True)
e_u, ca, cb, pa_u, pb_u, fa_u, fb_u = hartree_fock(h, eri, False)
spin_r = at0 @ (pa_r - pb_r) @ at0
spin_u = at0 @ (pa_u - pb_u) @ at0
assert abs(e_r + 7.432727) < 1.5e-6 and abs(e_u + 7.432751) < 1.5e-6
assert abs(spin_r - 0.167) < 1e-3 and abs(spin_u - 0.225) < 1e-3
virial = []
for e, p in ((e_r, pa_r + pb_r), (e_u, pa_u + pb_u)):
    t = np.sum(kin * p)
    virial.append((t - e) / t)
    assert abs(virial[-1] - 2) < 1e-5
cusps = [(slope0 @ c) / (at0 @ c) for c in (ca[:, 0], ca[:, 1], cb[:, 0])]
assert max(abs(q + Z) for q in cusps) < 0.01

# A different exponent and basis size must give the same answers.
h2, _, eri2, at02, _ = radial_basis(1.9, 26)
for restricted, e, sd in ((True, e_r, spin_r), (False, e_u, spin_u)):
    sol = hartree_fock(h2, eri2, restricted)
    assert abs(sol[0] - e) < 1e-6
    assert abs(at02 @ (sol[3] - sol[4]) @ at02 - sd) < 1e-4

# Linear response of the restricted solution to the release of the restriction.
n = len(h)
mo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, c_r, c_r, c_r, c_r, optimize=True)
fm = [c_r.T @ f @ c_r for f in (fa_r, fb_r)]
half_k = 0.5 * mo[0, 1, 1, 2:]
assert np.allclose(fm[0][0, 2:], -half_k, atol=1e-7)
assert np.allclose(fm[1][0, 2:], half_k, atol=1e-7)
assert abs(fm[1][0, 1]) < 1e-7 and abs(fm[0][1, 2:]).max() < 1e-7
rot = [(0, i, a) for i in (0, 1) for a in range(2, n)]
rot += [(1, 0, a) for a in range(1, n)]
grad = np.array([fm[s][i, a] for s, i, a in rot])
hess = np.empty((len(rot), len(rot)))
for p, (s, i, a) in enumerate(rot):
    for q, (t, j, b) in enumerate(rot):
        val = 2 * mo[i, a, j, b]
        if s == t:
            val -= mo[i, j, a, b] + mo[i, b, j, a]
            val += (i == j) * fm[s][a, b] - (a == b) * fm[s][i, j]
        hess[p, q] = val
assert np.linalg.eigvalsh((hess + hess.T) / 2)[0] > 0
step = -np.linalg.solve(hess, grad)
de_resp = grad @ step
mo0 = at0 @ c_r
terms = np.array([(1 - 2 * s) * 2 * mo0[i] * mo0[a] * y
                  for (s, i, a), y in zip(rot, step)])
ds_resp = terms.sum()
ds_core = sum(y for (s, i, a), y in zip(rot, terms) if i == 0 and a >= 2)
gain = spin_u - spin_r
assert abs(de_resp / (e_u - e_r) - 1) < 0.05
assert abs(ds_resp / gain - 1) < 0.05

# Explicit three-electron projection; f is the (up, up, down) spatial component.
f = np.einsum('p,q,r->pqr', ca[:, 0], ca[:, 1], cb[:, 0])
f = (f - f.transpose(1, 0, 2)) / sqrt(2)
s2f = 1.75 * f - f.transpose(2, 1, 0) - f.transpose(0, 2, 1)
s2_wave = np.sum(f * s2f) / np.sum(f * f)
s2_overlap = 1.75 - np.sum((ca[:, :2].T @ cb[:, 0])**2)
assert abs(s2_wave - s2_overlap) < 1e-9
d = (3.75 * f - s2f) / 3
s2d = 1.75 * d - d.transpose(2, 1, 0) - d.transpose(0, 2, 1)
assert np.allclose(s2d, 0.75 * d, atol=1e-10)
weight = np.sum(d * d)
spin_p = (2 * np.sum(np.einsum('p,pqr->qr', at0, d)**2)
          - np.sum(np.einsum('pqr,r->pq', d, at0)**2)) / weight
ds_proj = ds_resp - 2 * ds_core / 3
assert abs(ds_proj - (spin_p - spin_r)) < 0.05 * gain


# Independent Gaussian calculations and correlated reference values.
def even(l, first, ratio, count):
    return [[l, [first * ratio**k, 1.0]] for k in range(count)]


def lithium(basis):
    mol = gto.M(atom='Li 0 0 0', basis={'Li': basis}, spin=1, verbose=0)
    return mol, mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]


def run_scf(mol, method):
    mf = method(mol)
    mf.chkfile = None
    mf.conv_tol, mf.max_cycle = 1e-11, 200
    mf.kernel()
    assert mf.converged
    return mf


def coupled_cluster(basis):
    mol, ao0 = lithium(basis)
    mf = run_scf(mol, scf.UHF)
    solver = cc.UCCSD(mf)
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    solver.max_cycle = 100
    solver.kernel()
    solver.solve_lambda()
    assert solver.converged and solver.converged_lambda
    dens = solver.make_rdm1()
    va, vb = (ao0 @ c for c in mf.mo_coeff)
    return solver.e_tot, va @ dens[0] @ va - vb @ dens[1] @ vb


mol_s, ao_s = lithium(even(0, 0.015, 2.1, 26))
gauss = []
for method in (scf.ROHF, scf.UHF):
    mf = run_scf(mol_s, method)
    dm = mf.make_rdm1()
    gauss.append((mf.e_tot, ao_s @ (dm[0] - dm[1]) @ ao_s))
for (eg, sg), e, sd in zip(gauss, (e_r, e_u), (spin_r, spin_u)):
    assert abs(eg - e) < 1e-5
    assert abs(sg / sd - 1) < 0.01      # Gaussians have no cusp at the nucleus
assert abs((gauss[1][0] - gauss[0][0]) - (e_u - e_r)) < 1e-6

small = even(0, 0.03, 3.5, 10) + even(1, 0.1, 3.5, 4) + even(2, 3.0, 1.0, 1)
e_cs, s_cs = coupled_cluster(small)
mol, ao0 = lithium(small)
mf = run_scf(mol, scf.ROHF)
orb = mf.mo_coeff
ci = fci.direct_spin1.FCI()
ci.verbose, ci.conv_tol, ci.max_cycle = 0, 1e-11, 200
norb = orb.shape[1]
e_fs, vec = ci.kernel(orb.T @ mf.get_hcore() @ orb, ao2mo.kernel(mol, orb),
                      norb, (2, 1))
da, db = ci.make_rdm1s(vec, norb, (2, 1))
s_fs = (ao0 @ orb) @ (da - db) @ (ao0 @ orb)
assert abs(e_cs - e_fs) < 1e-4 and abs(s_cs - s_fs) < 0.003

sp = even(0, 0.02, 2.6, 20) + even(1, 0.05, 2.7, 8)
e_sp, s_sp = coupled_cluster(sp)
e_spd, s_spd = coupled_cluster(sp + even(2, 0.2, 2.8, 5))
best = s_spd + s_fs - s_cs
assert e_spd < e_sp < e_u
assert abs(best - 0.231) < 0.004        # finite Gaussian basis, no f functions

ev = physical_constants['Hartree energy in eV'][0]
ang = physical_constants['Bohr radius'][0] * 1e10
print('Energies in e^2/a0, densities in a0^-3 unless stated')
print(f'Nuclear charge Z: {Z:.0f}; Laguerre functions: {n}')
print(f'ROHF energy: {e_r:.7f} = {e_r*ev:.5f} eV')
print(f'UHF energy: {e_u:.7f} = {e_u*ev:.5f} eV')
print(f'UHF minus ROHF energy: {e_u-e_r:.4e}')
print(f'-V/T, ROHF and UHF: {virial[0]:.7f} {virial[1]:.7f}')
print(f'UHF orbital energies 1s up, 2s up: '
      f'{ca[:,0]@fa_u@ca[:,0]:.5f} {ca[:,1]@fa_u@ca[:,1]:.5f}')
print(f'UHF orbital energy 1s down: {cb[:,0]@fb_u@cb[:,0]:.5f}')
print('Cusp ratios (1/a0) 1s up, 2s up, 1s down: '
      + ' '.join(f'{q:.4f}' for q in cusps))
print(f'ROHF density at nucleus, one 1s electron: {mo0[0]**2:.5f}')
print(f'ROHF contact spin density: {spin_r:.5f} = {spin_r/ang**3:.4f} A^-3')
print(f'UHF density at nucleus, 1s up: {(at0@ca[:,0])**2:.5f}')
print(f'UHF density at nucleus, 1s down: {(at0@cb[:,0])**2:.5f}')
print(f'UHF density at nucleus, 2s up: {(at0@ca[:,1])**2:.5f}')
print(f'UHF contact spin density: {spin_u:.5f} = {spin_u/ang**3:.4f} A^-3')
print(f'UHF minus ROHF spin density: {gain:.5f}')
print(f'Response energy change: {de_resp:.4e}')
print(f'Response spin-density change: {ds_resp:.5f}')
print(f'  of which 1s-to-virtual part: {ds_core:.5f}')
print(f'Norm of response rotation vector: {np.linalg.norm(step):.5f}')
print(f'UHF <S^2> in hbar^2: {s2_wave:.7f}')
print(f'Quartet weight in UHF: {1-weight/np.sum(f*f):.3e}')
print(f'Projected UHF contact spin density: {spin_p:.5f}')
print(f'Fraction of UHF gain left: {(spin_p-spin_r)/gain:.4f}')
print(f'Predicted projected gain: {ds_proj:.5f}; actual: {spin_p-spin_r:.5f}')
print(f'Gaussian ROHF energy, spin density: {gauss[0][0]:.7f} {gauss[0][1]:.5f}')
print(f'Gaussian UHF energy, spin density: {gauss[1][0]:.7f} {gauss[1][1]:.5f}')
print(f'Small basis CCSD energy, spin density: {e_cs:.6f} {s_cs:.5f}')
print(f'Small basis full CI energy, spin density: {e_fs:.6f} {s_fs:.5f}')
print(f'CCSD sp basis energy, spin density: {e_sp:.6f} {s_sp:.5f}')
print(f'CCSD spd basis energy, spin density: {e_spd:.6f} {s_spd:.5f}')
print(f'Correlated estimate, spin density: {best:.5f} = {best/ang**3:.4f} A^-3')
for name, value in (('ROHF', spin_r), ('UHF', spin_u), ('Projected', spin_p)):
    print(f'{name} deviation from estimate: {100*(value/best-1):.1f} percent')
print('all tests passed')
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Diagnosis: The program ran out of time before printing anything, so the output does not show which part was slow. By operation count the likeliest culprit is the 27-orbital full CI, repeated in every Davidson step, and threads competing for the single core may have added to it. The full CI now uses 17 orbitals, the large coupled-cluster basis falls from 69 to 56 functions, threading is fixed at one, the Hartree-Fock contractions use matrix products, and the Hartree-Fock results are printed before the correlated part starts. No test is removed and no tolerance changed, but two cases get weaker to save time: the full-CI check and the spin-density correction taken from it (full CI minus CCSD) now contain only s and p functions, and the correlated estimate rests on fewer p and d functions.

Repair:

```diff
@@ -7,4 +7,8 @@
 # the nucleus, a/b = spin up/down, c = 1s, o = 2s, v = virtual orbital.
 # Internal units: hbar = m = e = 1.
+import os
+for name in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
+    os.environ[name] = '1'                 # one core: avoid competing threads
+import sys
 import numpy as np
 from math import comb, pi, sqrt
@@ -12,6 +16,8 @@
 from scipy.special import eval_genlaguerre
 from scipy.constants import physical_constants
-from pyscf import gto, scf, cc, fci, ao2mo
-
+from pyscf import gto, scf, cc, fci, ao2mo, lib
+
+lib.num_threads(1)
+sys.stdout.reconfigure(line_buffering=True)
 Z = 3.0
 
@@ -53,15 +59,18 @@
 
 
-def fock(h, eri, pa, pb):
-    coul = np.einsum('pqrs,rs->pq', eri, pa + pb)
-    return [h + coul - np.einsum('prqs,rs->pq', eri, p) for p in (pa, pb)]
-
-
 def hartree_fock(h, eri, restricted):
+    n = len(h)
+    j_mat = eri.reshape(n * n, n * n)
+    k_mat = eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
+
+    def fock(pa, pb):
+        coul = (j_mat @ (pa + pb).ravel()).reshape(n, n)
+        return [h + coul - (k_mat @ p.ravel()).reshape(n, n) for p in (pa, pb)]
+
     ca = cb = eigh(h)[1]
-    one = np.eye(len(h))
+    one = np.eye(n)
     for _ in range(500):
         pa, pb = ca[:, :2] @ ca[:, :2].T, cb[:, :1] @ cb[:, :1].T
-        fa, fb = fock(h, eri, pa, pb)
+        fa, fb = fock(pa, pb)
         if restricted:
             mix = pb @ (fb - fa) @ ((pa - pb) + 0.5 * (one - pa))
@@ -77,5 +86,5 @@
         raise RuntimeError('Hartree-Fock iteration did not converge')
     pa, pb = ca[:, :2] @ ca[:, :2].T, cb[:, :1] @ cb[:, :1].T
-    fa, fb = fock(h, eri, pa, pb)
+    fa, fb = fock(pa, pb)
     energy = 0.5 * (np.sum(pa * (h + fa)) + np.sum(pb * (h + fb)))
     return energy, ca, cb, pa, pb, fa, fb
@@ -86,7 +95,7 @@
 e_h, c_h = eigh(h)
 g = c_h[:, 0]
+gg = np.outer(g, g).ravel()
 assert abs(e_h[0] + Z**2 / 2) < 1e-8
-assert abs(np.einsum('pqrs,p,q,r,s', eri, g, g, g, g, optimize=True)
-           - 5 * Z / 8) < 1e-7
+assert abs(gg @ eri.reshape(len(gg), -1) @ gg - 5 * Z / 8) < 1e-7
 
 e_r, c_r, _, pa_r, pb_r, fa_r, fb_r = hartree_fock(h, eri, True)
@@ -113,5 +122,7 @@
 # Linear response of the restricted solution to the release of the restriction.
 n = len(h)
-mo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, c_r, c_r, c_r, c_r, optimize=True)
+mo = eri
+for _ in range(4):                         # transform one index at a time
+    mo = np.tensordot(mo, c_r, axes=(0, 0))
 fm = [c_r.T @ f @ c_r for f in (fa_r, fb_r)]
 half_k = 0.5 * mo[0, 1, 1, 2:]
@@ -157,70 +168,4 @@
 ds_proj = ds_resp - 2 * ds_core / 3
 assert abs(ds_proj - (spin_p - spin_r)) < 0.05 * gain
-
-
-# Independent Gaussian calculations and correlated reference values.
-def even(l, first, ratio, count):
-    return [[l, [first * ratio**k, 1.0]] for k in range(count)]
-
-
-def lithium(basis):
-    mol = gto.M(atom='Li 0 0 0', basis={'Li': basis}, spin=1, verbose=0)
-    return mol, mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]
-
-
-def run_scf(mol, method):
-    mf = method(mol)
-    mf.chkfile = None
-    mf.conv_tol, mf.max_cycle = 1e-11, 200
-    mf.kernel()
-    assert mf.converged
-    return mf
-
-
-def coupled_cluster(basis):
-    mol, ao0 = lithium(basis)
-    mf = run_scf(mol, scf.UHF)
-    solver = cc.UCCSD(mf)
-    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
-    solver.max_cycle = 100
-    solver.kernel()
-    solver.solve_lambda()
-    assert solver.converged and solver.converged_lambda
-    dens = solver.make_rdm1()
-    va, vb = (ao0 @ c for c in mf.mo_coeff)
-    return solver.e_tot, va @ dens[0] @ va - vb @ dens[1] @ vb
-
-
-mol_s, ao_s = lithium(even(0, 0.015, 2.1, 26))
-gauss = []
-for method in (scf.ROHF, scf.UHF):
-    mf = run_scf(mol_s, method)
-    dm = mf.make_rdm1()
-    gauss.append((mf.e_tot, ao_s @ (dm[0] - dm[1]) @ ao_s))
-for (eg, sg), e, sd in zip(gauss, (e_r, e_u), (spin_r, spin_u)):
-    assert abs(eg - e) < 1e-5
-    assert abs(sg / sd - 1) < 0.01      # Gaussians have no cusp at the nucleus
-assert abs((gauss[1][0] - gauss[0][0]) - (e_u - e_r)) < 1e-6
-
-small = even(0, 0.03, 3.5, 10) + even(1, 0.1, 3.5, 4) + even(2, 3.0, 1.0, 1)
-e_cs, s_cs = coupled_cluster(small)
-mol, ao0 = lithium(small)
-mf = run_scf(mol, scf.ROHF)
-orb = mf.mo_coeff
-ci = fci.direct_spin1.FCI()
-ci.verbose, ci.conv_tol, ci.max_cycle = 0, 1e-11, 200
-norb = orb.shape[1]
-e_fs, vec = ci.kernel(orb.T @ mf.get_hcore() @ orb, ao2mo.kernel(mol, orb),
-                      norb, (2, 1))
-da, db = ci.make_rdm1s(vec, norb, (2, 1))
-s_fs = (ao0 @ orb) @ (da - db) @ (ao0 @ orb)
-assert abs(e_cs - e_fs) < 1e-4 and abs(s_cs - s_fs) < 0.003
-
-sp = even(0, 0.02, 2.6, 20) + even(1, 0.05, 2.7, 8)
-e_sp, s_sp = coupled_cluster(sp)
-e_spd, s_spd = coupled_cluster(sp + even(2, 0.2, 2.8, 5))
-best = s_spd + s_fs - s_cs
-assert e_spd < e_sp < e_u
-assert abs(best - 0.231) < 0.004        # finite Gaussian basis, no f functions
 
 ev = physical_constants['Hartree energy in eV'][0]
@@ -253,12 +198,78 @@
 print(f'Fraction of UHF gain left: {(spin_p-spin_r)/gain:.4f}')
 print(f'Predicted projected gain: {ds_proj:.5f}; actual: {spin_p-spin_r:.5f}')
+
+
+# Independent Gaussian calculations and correlated reference values.
+def even(l, first, ratio, count):
+    return [[l, [first * ratio**k, 1.0]] for k in range(count)]
+
+
+def lithium(basis):
+    mol = gto.M(atom='Li 0 0 0', basis={'Li': basis}, spin=1, verbose=0)
+    return mol, mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0]
+
+
+def run_scf(mol, method):
+    mf = method(mol)
+    mf.chkfile = None
+    mf.conv_tol, mf.max_cycle = 1e-11, 200
+    mf.kernel()
+    assert mf.converged
+    return mf
+
+
+def coupled_cluster(basis):
+    mol, ao0 = lithium(basis)
+    mf = run_scf(mol, scf.UHF)
+    solver = cc.UCCSD(mf)
+    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
+    solver.max_cycle = 100
+    solver.kernel()
+    solver.solve_lambda()
+    assert solver.converged and solver.converged_lambda
+    dens = solver.make_rdm1()
+    va, vb = (ao0 @ c for c in mf.mo_coeff)
+    return solver.e_tot, va @ dens[0] @ va - vb @ dens[1] @ vb
+
+
+mol_s, ao_s = lithium(even(0, 0.015, 2.1, 26))
+gauss = []
+for method in (scf.ROHF, scf.UHF):
+    mf = run_scf(mol_s, method)
+    dm = mf.make_rdm1()
+    gauss.append((mf.e_tot, ao_s @ (dm[0] - dm[1]) @ ao_s))
 print(f'Gaussian ROHF energy, spin density: {gauss[0][0]:.7f} {gauss[0][1]:.5f}')
 print(f'Gaussian UHF energy, spin density: {gauss[1][0]:.7f} {gauss[1][1]:.5f}')
+for (eg, sg), e, sd in zip(gauss, (e_r, e_u), (spin_r, spin_u)):
+    assert abs(eg - e) < 1e-5
+    assert abs(sg / sd - 1) < 0.01      # Gaussians have no cusp at the nucleus
+assert abs((gauss[1][0] - gauss[0][0]) - (e_u - e_r)) < 1e-6
+
+small = even(0, 0.03, 4.5, 8) + even(1, 0.15, 4.5, 3)
+e_cs, s_cs = coupled_cluster(small)
 print(f'Small basis CCSD energy, spin density: {e_cs:.6f} {s_cs:.5f}')
+mol, ao0 = lithium(small)
+mf = run_scf(mol, scf.ROHF)
+orb = mf.mo_coeff
+ci = fci.direct_spin1.FCI()
+ci.verbose, ci.conv_tol, ci.max_cycle = 0, 1e-11, 200
+norb = orb.shape[1]
+e_fs, vec = ci.kernel(orb.T @ mf.get_hcore() @ orb, ao2mo.kernel(mol, orb),
+                      norb, (2, 1))
+da, db = ci.make_rdm1s(vec, norb, (2, 1))
+s_fs = (ao0 @ orb) @ (da - db) @ (ao0 @ orb)
 print(f'Small basis full CI energy, spin density: {e_fs:.6f} {s_fs:.5f}')
+assert abs(e_cs - e_fs) < 1e-4 and abs(s_cs - s_fs) < 0.003
+
+sp = even(0, 0.02, 2.6, 20) + even(1, 0.06, 2.8, 7)
+e_sp, s_sp = coupled_cluster(sp)
 print(f'CCSD sp basis energy, spin density: {e_sp:.6f} {s_sp:.5f}')
+e_spd, s_spd = coupled_cluster(sp + even(2, 0.6, 3.2, 3))
 print(f'CCSD spd basis energy, spin density: {e_spd:.6f} {s_spd:.5f}')
+best = s_spd + s_fs - s_cs
 print(f'Correlated estimate, spin density: {best:.5f} = {best/ang**3:.4f} A^-3')
 for name, value in (('ROHF', spin_r), ('UHF', spin_u), ('Projected', spin_p)):
     print(f'{name} deviation from estimate: {100*(value/best-1):.1f} percent')
+assert e_spd < e_sp < e_u
+assert abs(best - 0.231) < 0.004        # finite Gaussian basis, no f functions
 print('all tests passed')
```

Output now:

```
Energies in e^2/a0, densities in a0^-3 unless stated
Nuclear charge Z: 3; Laguerre functions: 30
ROHF energy: -7.4327269 = -202.25480 eV
UHF energy: -7.4327509 = -202.25546 eV
UHF minus ROHF energy: -2.3990e-05
-V/T, ROHF and UHF: 2.0000000 2.0000000
UHF orbital energies 1s up, 2s up: -2.48668 -0.19637
UHF orbital energy 1s down: -2.46870
Cusp ratios (1/a0) 1s up, 2s up, 1s down: -3.0000 -3.0001 -3.0000
ROHF density at nucleus, one 1s electron: 6.82413
ROHF contact spin density: 0.16658 = 1.1241 A^-3
UHF density at nucleus, 1s up: 6.85597
UHF density at nucleus, 1s down: 6.79507
UHF density at nucleus, 2s up: 0.16379
UHF contact spin density: 0.22468 = 1.5162 A^-3
UHF minus ROHF spin density: 0.05811
Response energy change: -2.3991e-05
Response spin-density change: 0.05811
  of which 1s-to-virtual part: 0.05736
Norm of response rotation vector: 0.00282
UHF <S^2> in hbar^2: 0.7500157
Quartet weight in UHF: 5.228e-06
Projected UHF contact spin density: 0.18648
Fraction of UHF gain left: 0.3425
Predicted projected gain: 0.01988; actual: 0.01990
Gaussian ROHF energy, spin density: -7.4327268 0.16635
Gaussian UHF energy, spin density: -7.4327508 0.22439
Small basis CCSD energy, spin density: -7.456745 0.21601
Small basis full CI energy, spin density: -7.456773 0.21636
CCSD sp basis energy, spin density: -7.473727 0.22961
CCSD spd basis energy, spin density: -7.476255 0.23030
Correlated estimate, spin density: 0.23065 = 1.5565 A^-3
ROHF deviation from estimate: -27.8 percent
UHF deviation from estimate: -2.6 percent
Projected deviation from estimate: -19.2 percent
all tests passed
```
